# Why strained tetragonal films build superdomains from two kinds of laminate: test program

```python
# Result under test: in a tetragonal film on a cubic substrate one c/a1 laminate
# removes the mean stress along x only (energy density Y h^2/2 remains), while
# alternating c/a1 and c/a2 bundles have elastic energy density
#   Y h^2 S / ((1+nu) + (1-nu) S),
# where S(t/W) falls from 1 (wide bundles) to 0 (narrow bundles).
# Symbols: eT = (c-a)/a, h = (a_substrate-a)/a, Y Young modulus, nu Poisson ratio,
# G shear modulus, t film thickness, W bundle width, d lamella period along its
# normal, phi a-domain fraction in a bundle, Gamma bundle-boundary energy.
import itertools
import numpy as np
from scipy import constants, sparse
from scipy.optimize import minimize, minimize_scalar
from scipy.sparse.linalg import spsolve
from scipy.special import zeta

pi = np.pi
nm, GPa, mJ = constants.nano, constants.giga, constants.milli
odd = np.arange(1, 100001, 2)
E1 = np.array([1, 1, 0]) / np.sqrt(2)      # normal of the bundle boundary
E2 = np.array([1, -1, 2]) / np.sqrt(6)     # second axis of the 2D herringbone


def clamping(t_over_W):
    """S: share of the local bundle misfit energy that survives."""
    x = 2 * pi * odd * t_over_W
    return np.sum(8 / (pi * odd) ** 2 * (-np.expm1(-x)) / x)


def bundle_density(S, h, Y, nu, shear):
    """Elastic density minimised over phi, and the optimum eta = phi*eT/2."""
    M = Y / (1 - nu)
    return h**2 * M * 2 * shear * S / (M + 2 * shear * S), h * M / (M + 2 * shear * S)


def best_width(t, h, Y, nu, Gamma, aniso=1.0):
    """Width that minimises elastic plus boundary energy; aniso = C44/C' of film and substrate."""
    G = Y / (2 * (1 + nu))
    shear = G / aniso
    wide = bundle_density(1.0, h, Y, nu, shear)[0]

    def excess(logr):
        r = np.exp(logr)
        S = clamping(1 / (r * np.sqrt(aniso)))
        return (bundle_density(S, h, Y, nu, shear)[0] - wide + Gamma / (r * t)) / wide

    grid = np.linspace(np.log(0.01), np.log(3e4), 120)
    i = int(np.argmin([excess(g) for g in grid]))
    assert 0 < i < len(grid) - 1
    res = minimize_scalar(excess, bounds=(grid[i - 1], grid[i + 1]),
                          method="bounded", options={"xatol": 1e-7})
    r = np.exp(res.x)
    S = clamping(1 / (r * np.sqrt(aniso)))
    dens, eta = bundle_density(S, h, Y, nu, shear)
    return r * t, S, dens, eta


def mode_energy(chi1, chi2, k1, k2, nu):
    """Elastic energy / G of one plane wave of eigenstrain diag(chi1,chi2,-chi1-chi2)."""
    norm = np.sqrt(k1**2 + k2**2)
    n = [(k1 * E1[i] + k2 * E2[i]) / norm for i in range(3)]
    eps = [chi1, chi2, -chi1 - chi2]
    v = [eps[i] * n[i] for i in range(3)]
    nv = sum(n[i] * v[i] for i in range(3))
    return (sum(abs(e)**2 for e in eps) - 2 * sum(abs(q)**2 for q in v)
            + abs(nv)**2 / (1 - nu))


def half_cell(q):
    """Fourier integral of a unit wave over half of the long period (integer q)."""
    q = np.asarray(q, float)
    safe = np.where(q == 0, 1.0, q)
    return np.where(q == 0, 0.5, 0.5 * np.where(q % 2 == 0, 0.0, -2.0) / (1j * pi * safe))


def herringbone(phi1, phi2, N, nu, M=40, R=12):
    """Energy density/(G eT^2) of c/a1 and c/a2 bundles of width W = N d."""
    total = 0.0
    for m in range(M + 1):
        lim = 4000 if m == 0 else R * N * m
        l = np.arange(-lim, lim + 1)
        if m == 0:
            l = l[l != 0]
        s1, s2 = [p if m == 0 else np.sin(pi * m * p) / (pi * m) for p in (phi1, phi2)]
        e = mode_energy(s1 * half_cell(m * N - l), s2 * half_cell(m * N + l),
                        l / N, np.sqrt(3) * m, nu)
        total += (1 if m == 0 else 2) * np.sum(e)
    return total


def lamella_stiffness(phi, G, nu, eT):
    """kappa: interface energy per film area and unit d if only the substrate deforms (upper bound)."""
    m = np.arange(1, 2001)
    K = 4 * G * (1 - nu) / (3 - 4 * nu)
    return K * eT**2 * np.sqrt(2) / pi**3 * np.sum(np.sin(pi * m * phi)**2 / m**3)


def design(t, h, Y, nu, eT, g90, g180, aniso=1.0, phi_wall=None):
    """Lamella period d without boundary energy, then Gamma and the best width W at that fixed d."""
    G = Y / (2 * (1 + nu))
    phi = 2 * h / eT if phi_wall is None else phi_wall
    alpha = 8 * herringbone(phi, phi, 8, nu)
    d = np.sqrt(2 * t * g90 / lamella_stiffness(phi, G, nu, eT))
    micro = alpha * G * eT**2 * d
    Gamma = micro + phi * g90 + (1 - phi) * g180
    W, S, dens, eta = best_width(t, h, Y, nu, Gamma, aniso)
    return dict(d=d, alpha=alpha, micro=micro, Gamma=Gamma, W=W, S=S, dens=dens,
                eta=eta, phi=2 * eta / eT, total=t * dens + Gamma * t / W)


# ---- inputs: rough BaTiO3-like values -------------------------------------
a, c, a_sub = 0.3990, 0.4034, 0.4001       # nm
Y, nu = 120 * GPa, 0.30
g90, g180 = 5 * mJ, 10 * mJ                # J/m2
t = 500 * nm
eT, h = (c - a) / a, (a_sub - a) / a
G, M = Y / (2 * (1 + nu)), Y / (1 - nu)
assert 0 < h < eT / 2

# ---- one laminate: full 3D energy minimised over fraction and normal strain
lam = 2 * G * nu / (1 - 2 * nu)


def laminate_energy(p):                    # units: strains in h, energy in Y h^2
    e = np.array([1 - p[0] * eT / h, 1.0, p[1]])
    return (0.5 * lam * e.sum()**2 + G * np.sum(e**2)) / Y


opt = minimize(laminate_energy, [0.1, 0.0], options={"gtol": 1e-9})
f_single = (1 + nu) * h / eT
assert abs(opt.x[0] / f_single - 1) < 1e-4 and abs(opt.fun / 0.5 - 1) < 1e-6
el = h * np.array([1 - opt.x[0] * eT / h, 1.0, opt.x[1]])
stress = lam * el.sum() + 2 * G * el
assert abs(stress[0]) < 1e-4 * Y * h and abs(stress[1] / (Y * h) - 1) < 1e-4
assert abs(bundle_density(1.0, h, Y, nu, G)[0] / (opt.fun * Y * h**2) - 1) < 1e-6

# ---- coherent walls, absence of a common normal, compatibility of bundles --
variants = {"a1": np.diag([1., 0, 0]), "a2": np.diag([0, 1., 0]), "c": np.diag([0, 0, 1.])}
normal_sets = []
for p, q in itertools.combinations(variants, 2):
    val, vec = np.linalg.eigh(variants[p] - variants[q])
    assert abs(val[1]) < 1e-12 and val[0] < 0 < val[2]
    normal_sets.append([(vec[:, 0] + s * vec[:, 2]) / np.sqrt(2) for s in (1, -1)])
for trio in itertools.product(*normal_sets):
    assert np.linalg.matrix_rank(np.array(trio), tol=1e-8) > 1


def middle_eigenvalue(p1, p2):
    b1 = p1 * variants["a1"] + (1 - p1) * variants["c"]
    b2 = p2 * variants["a2"] + (1 - p2) * variants["c"]
    return np.linalg.eigvalsh(b1 - b2)[1]


assert abs(middle_eigenvalue(0.5, 0.5)) < 1e-12 and abs(middle_eigenvalue(0.5, 0.3)) > 0.1

# ---- uncharged walls in the matched herringbone: c polarization must reverse
neutral = []
for s1, s2, c1, c2 in itertools.product((1, -1), repeat=4):
    P1, P2 = np.array([s1, 0, 0]), np.array([0, s2, 0])
    C1, C2 = np.array([0, 0, c1]), np.array([0, 0, c2])
    if ((P1 - C1) @ [1, 0, 1] == 0 and (P2 - C2) @ [0, -1, 1] == 0
            and (P1 - P2) @ [1, 1, 0] == 0 and (C1 - C2) @ [1, 1, 0] == 0):
        neutral.append((c1, c2))
assert neutral and all(c1 == -c2 for c1, c2 in neutral)

# ---- antiplane problem of alternating bundles solved on a 2D grid (t = W) ---
nx, nfilm, nrow = 96, 48, 145
step = 2.0 / nx
Dx = sparse.csr_matrix(np.roll(np.eye(nx), 1, axis=1) - np.eye(nx))
Dz = sparse.diags([-np.ones(nrow - 1), np.ones(nrow - 1)], [0, 1], shape=(nrow - 1, nrow))
w_film = np.zeros(nrow)
w_film[:nfilm + 1] = 1
w_film[[0, nfilm]] = 0.5
w_all = np.ones(nrow)
w_all[[0, -1]] = 0.5
anchor = np.zeros(nrow)
anchor[-1] = 1                              # deep substrate held fixed
A = (sparse.kron(sparse.diags(w_all), Dx.T @ Dx)
     + sparse.kron(Dz.T @ Dz + sparse.diags(anchor), sparse.eye(nx))).tocsc()
square = np.where(np.arange(nx) < nx // 2, 1.0, -1.0) * step
rhs = np.kron(w_film, Dx.T @ square)
grid_energy = 0.5 * w_film.sum() * np.sum(square**2) - 0.5 * rhs @ spsolve(A, rhs)
S_grid = grid_energy / 2.0 / 0.5            # per area, relative to full clamping
S_formula = clamping(1.0)
assert abs(S_grid / S_formula - 1) < 0.01   # grid error at the film-edge corners

# ---- limits of S -----------------------------------------------------------
s_narrow = 7 * zeta(3) / (2 * pi**3)
assert abs(clamping(50.0) * 50 / s_narrow - 1) < 1e-5
r = 500.0
assert abs((1 - clamping(1 / r)) / (4 / (pi * r) * (np.log(r / pi) + 1.5)) - 1) < 0.01

# ---- plane-wave energy against direct minimisation over displacement -------
eps_test = np.diag([0.7, -0.2, -0.5])
n_test = (0.8 * E1 + 0.5 * E2) / np.hypot(0.8, 0.5)


def wave_energy(u):
    e = eps_test - 0.5 * (np.outer(u, n_test) + np.outer(n_test, u))
    return nu / (1 - 2 * nu) * np.trace(e)**2 + np.sum(e**2)


direct = minimize(wave_energy, np.zeros(3), options={"gtol": 1e-9}).fun
assert abs(direct / mode_energy(0.7, -0.2, 0.8, 0.5, nu) - 1) < 1e-5

# ---- herringbone: real-space pattern, scaling with width, unequal fractions
phi0 = 2 * h / eT
n1, n2 = 1024, 512
xi = (np.arange(n1) + 0.5) / n1 * 4 - 2
et = (np.arange(n2) + 0.5) / n2 * 2 / np.sqrt(3)
X, Z = np.meshgrid(xi, et, indexing="ij")
phase = np.sqrt(3) / 2 * Z + np.abs(X) / 2
in_a = np.abs((phase + 0.5) % 1 - 0.5) < phi0 / 2
F1 = np.fft.fft2(in_a * (X > 0)) / (n1 * n2)
F2 = np.fft.fft2(in_a * (X < 0)) / (n1 * n2)
K1, K2 = np.meshgrid(np.fft.fftfreq(n1, 4 / n1), np.fft.fftfreq(n2, 2 / np.sqrt(3) / n2),
                     indexing="ij")
F1[0, 0] = F2[0, 0] = 0
K1[0, 0] = 1.0
pattern = np.sum(mode_energy(F1, F2, K1, K2, nu))
series = herringbone(phi0, phi0, 2, nu)
assert abs(pattern / series - 1) < 0.06     # staircase walls of the pixel pattern
e8, e16 = herringbone(phi0, phi0, 8, nu), herringbone(phi0, phi0, 16, nu)
assert abs(2 * e16 - e8) < 0.02 * e8        # no bulk part: density falls as 1/W
alpha_shift = herringbone(phi0, phi0, 8, nu, M=80, R=24) / e8 - 1
assert abs(alpha_shift) < 0.01
u8, u16 = herringbone(0.5, 0.3, 8, nu), herringbone(0.5, 0.3, 16, nu)
bulk_unequal = mode_energy(0.25, -0.15, 1.0, 0.0, nu)
assert abs((2 * u16 - u8) / bulk_unequal - 1) < 0.03

# ---- stiffness of a half-space surface under a harmonic displacement --------
ne, depth = 700, 14.0
dz = depth / ne
B = np.array([[0.5, 0, 0.5, 0], [0, -1 / dz, 0, 1 / dz], [-1 / dz, -0.5, 1 / dz, -0.5]])
lam1 = 2 * nu / (1 - 2 * nu)
Dm = np.array([[lam1 + 2, lam1, 0], [lam1, lam1 + 2, 0], [0, 0, 1.0]])
Ke = dz * B.T @ Dm @ B
KK = np.zeros((2 * ne + 2, 2 * ne + 2))
for i in range(ne):
    KK[2 * i:2 * i + 4, 2 * i:2 * i + 4] += Ke
KK = KK[:-2, :-2]
surf = KK[:2, :2] - KK[:2, 2:] @ np.linalg.solve(KK[2:, 2:], KK[2:, :2])
K_formula = 4 * (1 - nu) / (3 - 4 * nu)
assert np.allclose(np.diag(surf), K_formula, rtol=0.005)

# ---- width laws against numerical minima ------------------------------------
ex = design(t, h, Y, nu, eT, g90, g180)
T = pi * ex["Gamma"] / ((1 + nu) * Y * h**2)
W_thin = best_width(T / 8, h, Y, nu, ex["Gamma"])[0]
W_thin_law = pi * T / 8 * np.exp(8 - 0.5)
assert abs(W_thin / W_thin_law - 1) < 0.03


def thick_law(tt):
    return np.sqrt(ex["Gamma"] * tt * (1 + nu) / (s_narrow * Y * h**2))


assert abs(best_width(1000 * T, h, Y, nu, ex["Gamma"])[0] / thick_law(1000 * T) - 1) < 0.02

# ---- competing states and neglected effects ---------------------------------
def fine_cost(phi):
    return 2 * np.sqrt(2 * t * g90 * lamella_stiffness(phi, G, nu, eT))


E_c = M * h**2 * t
E_aa = M * (eT / 2 - h)**2 * t
E_single = 0.5 * Y * h**2 * t
fine_s, fine_b = fine_cost(f_single), fine_cost(ex["phi"])
assert ex["total"] + fine_b < E_single + fine_s < min(E_c, E_aa)
aniso = design(t, h, Y, nu, eT, g90, g180, aniso=2.0)
soft = design(t, h, 0.6 * Y, nu, eT, g90, g180)
refit = design(t, h, Y, nu, eT, g90, g180, phi_wall=ex["phi"])
a_cub = (a * a * c)**(1 / 3)
growth = (a_sub - a_cub) / a_cub
t_nm = t / nm
held = a_cub / (8 * pi * (1 + nu) * t_nm) * (np.log(t_nm / a_cub) + 1)
relief = max(0.0, abs(growth) - held)
h_dis = h - np.sign(growth) * relief
disl = design(t, h_dis, Y, nu, eT, g90, g180)
N_ex = max(1, int(round(ex["W"] / ex["d"])))
few = N_ex * herringbone(phi0, phi0, N_ex, nu) / ex["alpha"] - 1

print(f"lattice a, c, substrate: {a:.4f}, {c:.4f}, {a_sub:.4f} nm")
print(f"Young modulus {Y/GPa:.0f} GPa, Poisson ratio {nu:.2f}, shear modulus {G/GPa:.1f} GPa")
print(f"90-deg and 180-deg wall energies: {g90/mJ:.0f}, {g180/mJ:.0f} mJ/m2")
print(f"film thickness: {t/nm:.0f} nm")
print(f"tetragonal strain eT: {100*eT:.3f} %; misfit h: {100*h:.3f} %; h/eT: {h/eT:.3f}")
print(f"single laminate: a1 fraction {f_single:.3f}")
print(f"single laminate: stress along x {abs(stress[0])/1e6:.1f} MPa, along y {stress[1]/1e6:.0f} MPa")
print(f"zero-average-misfit fractions a1, a2, c: {h/eT:.3f}, {h/eT:.3f}, {1-2*h/eT:.3f}")
print(f"zero-average-misfit a fraction in each bundle: {phi0:.3f}")
print(f"S at W=t: formula {S_formula:.4f}, grid {S_grid:.4f}")
print(f"narrow-bundle coefficient s: {s_narrow:.4f}")
print(f"herringbone density/(G eT^2) at W=2d: series {series:.5f}, pattern {pattern:.5f}")
print(f"herringbone density/(G eT^2) at W=8d, 16d: {e8:.6f}, {e16:.6f}")
print(f"unequal fractions 0.5/0.3, bulk density/(G eT^2): {bulk_unequal:.5f}")
print(f"same from widths 8d and 16d: {2*u16-u8:.5f}")
print(f"boundary coefficient alpha: {ex['alpha']:.5f}; cutoff shift {100*alpha_shift:.3f} %")
print(f"lamella period d: {ex['d']/nm:.1f} nm")
print(f"boundary energy: mismatch part {ex['micro']/mJ:.2f}, total {ex['Gamma']/mJ:.2f} mJ/m2")
print(f"crossover thickness T: {T/nm:.1f} nm")
print(f"bundle width W: {ex['W']/nm:.0f} nm; thick-film law {thick_law(t)/nm:.0f} nm")
print(f"W/d: {ex['W']/ex['d']:.2f}; S: {ex['S']:.4f}; optimum a fraction: {ex['phi']:.3f}")
print(f"bundles: mean stress along x and y {M*(h-ex['eta'])/1e6:.1f} MPa")
print(f"elastic energy, c only: {E_c/mJ:.1f} mJ/m2; a1/a2 only: {E_aa/mJ:.1f} mJ/m2")
print(f"elastic energy, single laminate: {E_single/mJ:.1f} mJ/m2")
print(f"elastic energy, bundles: {t*ex['dens']/mJ:.1f} mJ/m2")
print(f"bundle-boundary cost per film area: {ex['Gamma']*t/ex['W']/mJ:.1f} mJ/m2")
print(f"lamella cost, single and bundles: {fine_s/mJ:.1f}, {fine_b/mJ:.1f} mJ/m2")
print(f"total, single laminate: {(E_single+fine_s)/mJ:.1f} mJ/m2")
print(f"total, bundles: {(ex['total']+fine_b)/mJ:.1f} mJ/m2")
print(f"thin-film test t=T/8: W/t minimum {W_thin/(T/8):.0f}, law {W_thin_law/(T/8):.0f}")
for tt in (100, 200, 1000, 2000):
    q = design(tt * nm, h, Y, nu, eT, g90, g180)
    print(f"thickness {tt} nm: d {q['d']/nm:.0f} nm, W {q['W']/nm:.0f} nm, "
          f"elastic/single {q['dens']/(0.5*Y*h*h):.3f}")
print(f"neglected anisotropy C44/C'=2: W {aniso['W']/nm:.0f} nm, elastic {t*aniso['dens']/mJ:.1f} mJ/m2")
print(f"neglected softening by 40 %: W {soft['W']/nm:.0f} nm, elastic {t*soft['dens']/mJ:.1f} mJ/m2")
print(f"boundary energy at optimum fraction: {refit['Gamma']/mJ:.2f} mJ/m2, W {refit['W']/nm:.0f} nm")
print(f"cubic-state misfit {100*growth:.3f} %, held without dislocations {100*held:.3f} %")
print(f"after dislocation relief: h {100*h_dis:.3f} %, W {disl['W']/nm:.0f} nm")
print(f"boundary mismatch energy at W={N_ex}d relative to W=8d: {100*few:+.2f} %")
print("tests ok")
```

Output:

```
lattice a, c, substrate: 0.3990, 0.4034, 0.4001 nm
Young modulus 120 GPa, Poisson ratio 0.30, shear modulus 46.2 GPa
90-deg and 180-deg wall energies: 5, 10 mJ/m2
film thickness: 500 nm
tetragonal strain eT: 1.103 %; misfit h: 0.276 %; h/eT: 0.250
single laminate: a1 fraction 0.325
single laminate: stress along x 0.0 MPa, along y 331 MPa
zero-average-misfit fractions a1, a2, c: 0.250, 0.250, 0.500
zero-average-misfit a fraction in each bundle: 0.500
S at W=t: formula 0.1354, grid 0.1358
narrow-bundle coefficient s: 0.1357
herringbone density/(G eT^2) at W=2d: series 0.02095, pattern 0.02098
herringbone density/(G eT^2) at W=8d, 16d: 0.005239, 0.002619
unequal fractions 0.5/0.3, bulk density/(G eT^2): 0.01357
same from widths 8d and 16d: 0.01357
boundary coefficient alpha: 0.04191; cutoff shift 0.120 %
lamella period d: 109.3 nm
boundary energy: mismatch part 25.70, total 33.20 mJ/m2
crossover thickness T: 88.0 nm
bundle width W: 446 nm; thick-film law 418 nm
W/d: 4.08; S: 0.1210; optimum a fraction: 0.469
bundles: mean stress along x and y 28.9 MPa
elastic energy, c only: 651.5 mJ/m2; a1/a2 only: 651.5 mJ/m2
elastic energy, single laminate: 228.0 mJ/m2
elastic energy, bundles: 39.9 mJ/m2
bundle-boundary cost per film area: 37.2 mJ/m2
lamella cost, single and bundles: 82.3, 91.2 mJ/m2
total, single laminate: 310.3 mJ/m2
total, bundles: 168.3 mJ/m2
thin-film test t=T/8: W/t minimum 5616, law 5680
thickness 100 nm: d 49 nm, W 167 nm, elastic/single 0.305
thickness 200 nm: d 69 nm, W 248 nm, elastic/single 0.236
thickness 1000 nm: d 155 nm, W 715 nm, elastic/single 0.142
thickness 2000 nm: d 219 nm, W 1160 nm, elastic/single 0.116
neglected anisotropy C44/C'=2: W 547 nm, elastic 34.3 mJ/m2
neglected softening by 40 %: W 533 nm, elastic 28.2 mJ/m2
boundary energy at optimum fraction: 33.28 mJ/m2, W 447 nm
cubic-state misfit -0.090 %, held without dislocations 0.020 %
after dislocation relief: h 0.346 %, W 339 nm
boundary mismatch energy at W=4d relative to W=8d: +0.00 %
tests ok
```
